\section*{Tunnelling from a metal tip into an interacting edge: solution key}

\subsection*{Question (24 marks)}

A metallic STM tip stands over the edge of a bismuthene layer on SiC. The edge is modelled as a long one-dimensional liquid with $N=1$ pair of counterpropagating modes and an assumed Luttinger parameter $K=0.42$, where $K<1$ means repulsion. The reference state has temperature $T_1=5$ K, bias $V=0$ and the tip far from any end of the edge.

Derive the tunnelling exponents and the current $I(V,T)$. Then predict how the differential conductance $G=dI/dV$ responds, first by reasoning and then by calculation, when
\begin{itemize}
\item[(a)] the temperature rises to $T_2=20$ K at $V=0$;
\item[(b)] the bias rises to $V_1=10$ mV at $T_1$;
\item[(c)] the temperature rises from $T_1$ to $T_2$ with the bias held at $V_1$.
\end{itemize}
Predict also how the heating factor $R=G(0,T_2)/G(0,T_1)$ responds when
\begin{itemize}
\item[(d)] the tip moves to a fully reflecting end, made by a barrier that breaks time-reversal symmetry;
\item[(e)] screening halves the interaction $U$ between edge electrons;
\item[(f)] the edge has $N=2$ mode pairs at the same $K$.
\end{itemize}

Premises: tunnelling is treated to lowest order, the tip has a constant density of states, and $k_BT$ and $eV$ lie far below the cutoff energy of the linear spectrum. The tunnelling amplitude does not depend on $V$ or $T$, and $e>0$.

\subsection*{Exponents and scaling curve (6 marks)}

The electron operators of pair $j$ are $\psi_{\pm,j}\propto e^{i(\pm\phi_j-\theta_j)}$. The total-charge mode has parameter $K$ and enters each pair with weight $1/N$. The other modes have parameter 1 and total weight $1-1/N$. For a mode with parameter $K_\nu$, velocity $v$ and cutoff length $a$, the fluctuations over an imaginary time $\tau$ far from an end are
\begin{equation}
\frac{\langle(\Delta\phi)^2\rangle}{K_\nu}=K_\nu\langle(\Delta\theta)^2\rangle
=\int_0^\infty\frac{dq}{q}\,e^{-qa}\left(1-e^{-qv\tau}\right)=\ln\left(1+\frac{v\tau}{a}\right).
\end{equation}
At a reflecting end $\phi$ is pinned and $\langle(\Delta\theta)^2\rangle$ doubles. The Gaussian average gives $\langle\psi(\tau)\psi^\dagger(0)\rangle\propto\tau^{-(1+\alpha)}$ with
\begin{equation}
\alpha_{\rm bulk}=\frac{K+1/K-2}{2N},\qquad
\alpha_{\rm end}=\frac{1/K-1}{N}.
\label{exps}
\end{equation}

The tip contributes a further factor $\tau^{-1}$. At temperature $T$, $\tau$ is replaced by $(\hbar/\pi k_BT)\sin(\pi k_BT\tau/\hbar)$. After continuation to real time and a shift of the time contour by $-i\hbar/2k_BT$, the golden-rule rate for an energy gain $E$ is
\begin{equation}
W(E)\propto T^{1+\alpha}e^{E/2k_BT}\int_{-\infty}^{\infty}\frac{e^{ixE/\pi k_BT}}{(\cosh x)^{2+\alpha}}\,dx .
\end{equation}
The integral equals $2^{1+\alpha}|\Gamma(1+\alpha/2+iE/2\pi k_BT)|^2/\Gamma(2+\alpha)$. With $I\propto W(eV)-W(-eV)$,
\begin{equation}
I\propto T^{1+\alpha}\sinh\left(\frac{eV}{2k_BT}\right)\left|\Gamma\left(1+\frac{\alpha}{2}+\frac{ieV}{2\pi k_BT}\right)\right|^2 .
\label{curve}
\end{equation}
Let $u=eV/k_BT$ and $z=1+\alpha/2+iu/2\pi$, and let $\psi_0$ be the digamma function. Differentiation gives
\begin{equation}
G\propto T^\alpha g(u),\qquad
g(u)=|\Gamma(z)|^2\left[\frac12\cosh\frac u2-\frac1\pi\sinh\frac u2\,{\rm Im}\,\psi_0(z)\right].
\label{g}
\end{equation}
For the reference edge, $\alpha_{\rm bulk}=0.400$.

\subsection*{(a) Heating at zero bias (3 marks)}

\textit{Reasoning.} An added electron must rearrange the charge mode, which suppresses tunnelling at low energy. At $V=0$ the energy scale is $k_BT$, so heating raises $G$.

\textit{Calculation.} Since $u=0$ at both temperatures,
\begin{equation}
R=(T_2/T_1)^{\alpha_{\rm bulk}}=1.74.
\end{equation}
The conductance rises by 74.2\%.

\subsection*{(b) Raising the bias (3 marks)}

\textit{Reasoning.} For $eV\gg k_BT$ the bias replaces temperature as the energy scale, and $G\propto V^\alpha$. The conductance therefore rises above its zero-bias value.

\textit{Calculation.} Here $u=23.2$. With $g(0)=\frac12\Gamma(1+\alpha/2)^2$, equation (\ref{g}) gives
\begin{equation}
\frac{G(V_1,T_1)}{G(0,T_1)}=\frac{g(u)}{g(0)}=2.80.
\end{equation}

\subsection*{(c) Heating at fixed bias (3 marks)}

\textit{Reasoning.} The leading term $V^\alpha$ contains no temperature, so the response is weaker than in (a). Its sign comes from the next term. The large-argument expansion of the gamma function in (\ref{curve}), followed by differentiation, gives
\begin{equation}
G\propto V^\alpha\left[1-\frac{\alpha(1-\alpha)(2+\alpha)}{24}\left(\frac{2\pi k_BT}{eV}\right)^2+\dots\right].
\label{high}
\end{equation}
For $0<\alpha<1$ the correction is negative, so heating lowers $G$, opposite to (a).

\textit{Calculation.} Heating reduces $u$ from 23.2 to 5.80. The full curve gives
\begin{equation}
\frac{G(V_1,T_2)}{G(V_1,T_1)}=\left(\frac{T_2}{T_1}\right)^{\alpha}\frac{g(eV_1/k_BT_2)}{g(eV_1/k_BT_1)}=0.9731,
\end{equation}
and the two terms written in (\ref{high}) give 0.9736. The fall of 2.69\% is less than a tenth of the rise in (a).

\subsection*{(d) Moving the tip to an end (3 marks)}

\textit{Reasoning.} At the end charge can spread to one side only, so the suppression is stronger. From (\ref{exps}), $\alpha_{\rm end}-\alpha_{\rm bulk}=(1/K-K)/2N$, which is positive for $K<1$. Hence $R$ increases.

\textit{Calculation.} The exponent becomes $\alpha_{\rm end}=1.38$, and $R$ rises from 1.74 to 6.78. The ratio $R$ is compared because the unknown tunnelling amplitude at each position cancels from it.

\subsection*{(e) Halving the interaction (3 marks)}

\textit{Reasoning.} Weaker repulsion brings $K$ closer to 1. Since $d\alpha_{\rm bulk}/dK=(1-1/K^2)/2N<0$ for $K<1$, the exponent and $R$ both fall.

\textit{Calculation.} Let $v_0$ be the velocity without interaction. For $N=1$, the energy density $U\rho^2/2$ with $\rho=-\partial_x\phi/\pi$ multiplies the coefficient of $(\partial_x\phi)^2$ by $1+U/\pi\hbar v_0$ and leaves that of $(\partial_x\theta)^2$ unchanged. Therefore
\begin{equation}
K=\left(1+\frac{U}{\pi\hbar v_0}\right)^{-1/2}.
\end{equation}
The assumed $K$ corresponds to $U/\pi\hbar v_0=4.67$. Halving this at fixed $v_0$ gives $K=0.548$, $\alpha_{\rm bulk}=0.187$ and $R=1.30$.

\subsection*{(f) Doubling the number of mode pairs (3 marks)}

\textit{Reasoning.} The charge mode now carries half the weight of each electron operator. The exponent halves, and $R$ falls to its square root.

\textit{Calculation.} $\alpha_{\rm bulk}=0.200$ and $R=1.32$.

\subsection*{Summary of predictions for the model}

\begin{tabular}{lll}
\hline
Change & Quantity & Response \\
\hline
(a) heating, $V=0$ & $G$ & up, factor 1.74 \\
(b) bias to $V_1$ & $G$ & up, factor 2.80 \\
(c) heating at $V_1$ & $G$ & down, factor 0.9731 \\
(d) tip to end & $R$ & up, 1.74 to 6.78 \\
(e) $U$ halved & $R$ & down, 1.74 to 1.30 \\
(f) $N=2$ & $R$ & down, 1.74 to 1.32 \\
\hline
\end{tabular}